# Smallest common interface cell: a complete Zur-McGill lattice search

## What symmetry fixes

Let the rows of a $2\times2$ matrix $B$ be primitive vectors of a plane lattice. Rotating the lattice leaves the metric matrix $G=BB^T$ unchanged. Another choice of basis, $B\to UB$ with $U$ an integer matrix and $\det U=\pm1$, changes it to $UGU^T$. A film free to choose its azimuth can therefore be matched using lengths and angles alone. Scaling both lattices together changes nothing, so the tolerances must be dimensionless; here they are a relative length $t$ and an angle $d$. The answer must be a pair of integer matrices $M_f,M_s$, which name the film and substrate supercells.

Mirror images count as equal here, because a film can be turned over. If the film's two faces are inequivalent and one is prescribed, handedness must be tested separately.

Let $A_f,A_s$ be the primitive cell areas, and $n_f=|\det M_f|$, $n_s=|\det M_s|$. The substrate is rigid. Its supercell has a reduced basis $(u,v)$, defined below, with angle $\theta_s$. A match is any film superlattice basis $(p,q)$, with angle $\theta_f$, such that
$$\left|\frac{|p|}{|u|}-1\right|\le t,\quad \left|\frac{|q|}{|v|}-1\right|\le t,\quad |\theta_f-\theta_s|\le d .$$
The task is to find the smallest $n_s$ up to a limit $N$. Among matches with that $n_s$, the one whose largest principal strain is smallest in magnitude is returned. The proofs below assume $t\le0.04$ and $d\le3^\circ$.

## Enumeration and reduction

In integer coordinates, let $L$ be a superlattice of index $n$. The first coordinates of its vectors form the multiples of some $i>0$. Its vectors with first coordinate zero are the multiples of $(0,m)$, $m>0$. Choose a vector $(i,j)$ in $L$; $j$ is fixed up to multiples of $m$, so take $0\le j<m$. Hence $L$ has one and only one basis
$$\begin{pmatrix} i&j\\0&m\end{pmatrix},\qquad im=n,\quad 0\le j<m .$$
Each divisor $m$ gives $m$ choices of $j$, so there are $\sigma(n)=\sum_{m|n}m$ superlattices. For $n=6$ this is $1+2+3+6=12$.

To reduce a basis $(a,b)$, subtract from $b$ the nearest integer to $a\cdot b/|a|^2$ times $a$. If $b$ is now shorter than $a$, swap them and repeat. Every swap shortens $a$, and a disc holds finitely many lattice vectors, so the process ends. Finally replace $b$ by $-b$ if $a\cdot b<0$. Then
$$|a|\le|b|,\qquad 0\le2a\cdot b\le|a|^2 .$$

These are the two shortest independent vectors. For $x=ka+lb$ with $l\ne0$,
$$|x|^2\ge(k^2-|kl|+l^2)|a|^2+l^2(|b|^2-|a|^2)\ge|b|^2,$$
since the first bracket is a positive integer and $l^2\ge1$. Vectors with $l=0$ are no shorter than $a$. Thus $|a|$ and $|b|$ are unique. So is $a\cdot b=\sqrt{|a|^2|b|^2-(\text{area})^2}$, its sign being fixed. The two lengths and the angle identify the lattice up to rotation and reflection. Also $0\le\cos\theta\le|a|/(2|b|)\le1/2$, so $60^\circ\le\theta\le90^\circ$.

## Which film indices can match

With $\delta=\theta_f-\theta_s$, the supercell areas obey
$$\frac{n_fA_f}{n_sA_s}=\frac{|p||q|}{|u||v|}\,(\cos\delta+\cot\theta_s\sin\delta),\qquad 0\le\cot\theta_s\le\frac1{\sqrt3}.$$
For $\delta\ge0$ the bracket is at most $\cos\delta+\sin\delta/\sqrt3=(2/\sqrt3)\cos(\delta-30^\circ)$, which grows up to $\delta=30^\circ$; for $\delta<0$ it is below 1. Its smallest possible value occurs at $\delta=-d$ and $\cot\theta_s=1/\sqrt3$. Therefore
$$(1-t)^2\left(\cos d-\frac{\sin d}{\sqrt3}\right)\le\frac{n_fA_f}{n_sA_s}\le(1+t)^2\left(\cos d+\frac{\sin d}{\sqrt3}\right).$$
This window leaves finitely many $n_f$ for each $n_s$ and discards no match.

## Why reduced bases alone are insufficient

The reduced lengths and angle are continuous functions of the lattice. A small deformation changes every vector length by a factor near 1, so the two minimum lengths change little; the formula for $a\cdot b$ then makes the angle continuous too. Reduction can nevertheless move a permitted film basis out of tolerance.

Take a substrate with $|u|=1$, $|v|=1.5$ and $\theta_s=70.529^\circ$, for which $2u\cdot v=|u|^2$. Let the film have $|p|=1$, $|q|=0.981\times1.5=1.4715$ and $\theta_f=69.529^\circ$. With $t=2\%$ and $d=1.5^\circ$ this is a match. But $p\cdot q=0.5146>1/2$, so reduction replaces $q$ by a shorter vector:
$$|q-p|=\sqrt{1.4715^2+1-2(0.5146)}=1.4615 .$$
Its ratio to $|v|$ is 0.9743, outside the tolerance. Comparing reduced bases alone gives $n_s=2$; the complete search gives $n_s=1$.

Such a loss needs a matching film basis that is not itself reduced. In nine random lattice pairs with $t=3\%$, none of 96 matches, counted by $n_s$, $n_f$ and substrate cell, was lost. The index limit was 7 and $d=2^\circ$ for eight pairs, and 16 and $3^\circ$ for the ninth. The sample is too small to give a rate, and the constructed case shows that the loss is real.

## A finite list of neighbouring bases

Suppose $(p,q)$ matches, and let $(a,b)$ be the reduced basis of the same film superlattice. Call the shorter of $p,q$ $s$ and the longer $\ell$. The minimum property gives $|a|\le|s|$ and $|b|\le|\ell|$. The angle lies between $57^\circ$ and $93^\circ$, so $\sin\theta_f\ge0.838$ and $|\cos\theta_f|\le0.545$.

Write $a=\alpha s+\beta\ell$. The distances of $a$ from the lines along $s$ and $\ell$ cannot exceed $|a|$:
$$|\beta||\ell|\sin\theta_f\le|a|,\qquad |\alpha||s|\sin\theta_f\le|a|.$$
Both coefficients are at most $1/0.838<2$ in magnitude, hence $-1$, 0 or 1.

Now write $b=ms+n\ell$. The same height argument gives $|n|\le1$. If $n=0$, then $b=\pm s$, because a basis vector is not an integer multiple of any lattice vector, except by a factor $\pm1$. If $n=\pm1$, $|b|^2\le|\ell|^2$ gives
$$m^2|s|^2+2mn\,s\cdot\ell\le0\quad\Rightarrow\quad |m|\le2\frac{|\ell|}{|s|}|\cos\theta_f| .$$

There are two possibilities.

1. If $|m|\le1$, the matrix taking $(p,q)$ to $(a,b)$ has entries $-1,0,1$. Its inverse has the same entries up to position and sign, because its determinant is $\pm1$. There are 40 such matrices.
2. If $|m|\ge2$, then $\beta=0$. Otherwise $|\ell|\sin\theta_f\le|a|\le|s|$ would give $|m|\le2(0.545)/0.838<2$. Hence $a=\pm s$. Moreover $s=p$: if $p$ were longer, $|p|\le r|q|$ with $r=(1+t)/(1-t)\le1.084$ would again give $|m|<2$. Up to a common sign, $p=a$ and $q=\pm b+ka$, with $|k|=|m|$.

To bound $k$, use $|\cos\theta_f|\le\cos\theta_s+\sin d$. Reducedness gives $|v|\cos\theta_s\le|u|/2$, and the length tolerances give $|q|/|p|\le r|v|/|u|$. Since $p=\pm a$, the heights of $q$ and $b$ above that line agree, so $|q|\sin\theta_f\le|b|$. Thus
$$|k|\le r+\frac{2}{0.838}\frac{|b|}{|a|}\sin d<K,\qquad K=2+\left\lceil3\frac{|b|}{|a|}\sin d\right\rceil .$$
Long, narrow cells need these extra shears, because a small angle then moves the end of $q$ by several lengths of $p$.

## Pseudocode

```
search(film, substrate, t, d, N):
  for ns = 1 ... N:
    hits = empty
    for nf in the area window of ns:
      for S in distinct reduced substrate cells of index ns:
        for R in distinct reduced film cells of index nf:
          for P in 40 small neighbours and shears of R:
            if lengths and angle of P match S:
              add (nf, P, S, principal strains)
    if hits is not empty:
      return ns and the hit with smallest max |strain|
  return none
```

"Distinct" means that one cell is kept for each set of reduced lengths and angle. Every $n_s$ is treated completely before the next, so the first success has the smallest substrate area.

The set of matches, counted by $n_s$, $n_f$ and substrate cell, agreed with a direct scan of lattice-vector pairs for all nine random lattice pairs above. That scan used no normal form, reduction loop, area window or neighbour list. Reduced bases alone gave the same set in these pairs, so the comparison does not exercise the neighbour list, whose completeness rests on the proof above.

## Strain is a separate result

Let $P,S$ hold the matched film and substrate vectors as rows, and let $F$ deform the film, so $S=PF^T$. With $G_f=PP^T$ and $G_s=SS^T=PF^TFP^T$,
$$G_f^{-1}G_s=P^{-T}P^{-1}PF^TFP^T=P^{-T}(F^TF)P^T .$$
This is similar to $F^TF$. Its eigenvalues are the squared principal stretches $\lambda_i^2$, and the strains are $\varepsilon_i=\lambda_i-1$.

The largest of these strains can exceed the length tolerance $t$, because a change of angle also strains the film. For a rectangular cell with side strains $\epsilon_x,\epsilon_y$ and angle change $\delta$ in radians, the shear component is $\delta/2$ in magnitude. To leading order
$$\varepsilon_{1,2}=\frac{\epsilon_x+\epsilon_y}{2}\pm\frac12\sqrt{(\epsilon_x-\epsilon_y)^2+\delta^2}.$$
Two side strains of 1% and an angle change of $1^\circ$ thus give a largest strain of $1+0.87=1.87\%$. An application with a strain limit $\varepsilon$ should apply it to $\varepsilon_i$ inside the search, with tolerances wide enough to pass every cell that meets it: $t\ge\varepsilon/(1-\varepsilon)$ and $d\ge2\arcsin\varepsilon$. Narrower tolerances can hide a smaller cell. In the example below, a limit of 1.59% with $t=1\%$ and $d=1^\circ$ gives $n_s=17$, although the cell $n_s=11$, $n_f=19$ has strains $-1.59\%$ and $-1.32\%$.

## Example: Ni(111) on a square mesh

The film is given a cubic constant of 0.352 nm, a model choice close to that of Ni (about 0.35 nm), hence a hexagonal mesh of side $0.352/\sqrt2=0.2489$ nm and area 0.05365 nm². The model substrate has a square mesh of side 0.300 nm and area 0.0900 nm². Their area ratio is 1.6775.

For $t=2\%$ and $d=1.5^\circ$, the area window runs from 0.946 to 1.056. Multiplication by $1.6775n_s$ gives the allowed $n_f$:

- $n_s=1$: 1.59 to 1.77, no integer;
- $n_s=2$: 3.17 to 3.54, no integer;
- $n_s=3$: 4.76 to 5.31, so $n_f=5$.

The search finds
$$M_f=\begin{pmatrix}-1&-1\\2&-3\end{pmatrix},\qquad M_s=\begin{pmatrix}1&1\\-1&2\end{pmatrix}.$$
The film vectors have lengths 0.4311 and 0.6585 nm and angle $70.89^\circ$; the substrate values are 0.4243 and 0.6708 nm and $71.57^\circ$. The deviations are $+1.61\%$, $-1.83\%$ and $-0.67^\circ$. The common area is $3(0.0900)=0.270$ nm².

The strain can be read from the matrices. In units of the squared mesh sides, $|p|^2=3$ and $p\cdot q=3/2$, while $|u|^2=2$ and $u\cdot v=1$. In both cells the second vector is offset by half the first, so no shear relative to $p$ is needed. The strain along $p$ is $0.42426/0.43111-1=-1.59\%$. Perpendicular to it, the heights are $0.270/0.4243=0.6363$ nm and $5(0.05365)/0.4311=0.6222$ nm, which give $+2.27\%$. This exceeds the 2% length tolerance.

| $t$, $d$ | $n_s,n_f$ | Area (nm²) | Strains (%) |
|---|---|---|---|
| 2%, 1.5° | 3, 5 | 0.270 | −1.588, +2.273 |
| 1%, 1° | 17, 29 | 1.530 | −1.588, −0.078 |
| 0.5%, 0.5° | 32, 54 | 2.880 | −0.461, −0.133 |

Both tolerances change between rows. The second row has the same compressive strain as the first to the digits shown; no explanation is claimed. It also shows that a 1% length tolerance can admit a 1.6% strain.

As both tolerances tend to zero, the cell for this pair of lattices grows without limit. An exact match would make the squared ratio of mesh sides rational, through equal squared lengths. Equal areas would make $\sqrt3/2$ times that ratio rational, a contradiction. Below any fixed $N$ there are finitely many candidates, each with a nonzero deviation, so sufficiently tight tolerances exclude them all.

## Stress in the coherent film

In cube axes, linear elasticity gives
$$\sigma=C_{12}\,\mathrm{tr}(\varepsilon)I+2C_{44}\varepsilon+H\,\mathrm{diag}(\varepsilon_{xx},\varepsilon_{yy},\varepsilon_{zz}),$$
with $H=C_{11}-C_{12}-2C_{44}$. Let $e$ be the mean and $g$ half the difference of the in-plane principal strains. The surface with normal $\hat n=[111]/\sqrt3$ carries no stress.

For equal strains $e$ and normal strain $\varepsilon_n$, each cube-axis diagonal strain is $(2e+\varepsilon_n)/3$. Put $Q=C_{12}+H/3$. The surface condition is $Q(2e+\varepsilon_n)+2C_{44}\varepsilon_n=0$, so $\varepsilon_n=-2Qe/(Q+2C_{44})$. Subtracting the zero normal stress from the in-plane stress gives $2C_{44}(e-\varepsilon_n)=Me$, where
$$M=\frac{2C_{44}(3Q+2C_{44})}{Q+2C_{44}}=\frac{6C_{44}(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}} .$$

For strains $\pm g$ along $\hat e_1=[1\bar10]/\sqrt2$ and $\hat e_2=[11\bar2]/\sqrt6$, the free surface permits a shear $\kappa$ between $\hat e_2$ and $\hat n$. The diagonal strains are $h(1,1,-2)$ with $3h=g+\sqrt2\kappa$. Zero surface shear requires $2C_{44}\kappa+\sqrt2Hh=0$, hence $h=gC_{44}/(3C_{44}+H)$. The stress along $\hat e_1$ is $2C_{44}g+Hh=2Gg$, and that along $\hat e_2$ is its negative, with
$$G=\frac{3C_{44}(C_{11}-C_{12})}{2(C_{11}-C_{12}+C_{44})}.$$
Threefold symmetry makes this hold for every in-plane orientation: a plane stiffness tensor has angular harmonics 0, 2 and 4, and of these only 0 is a multiple of 3. Therefore
$$\sigma_{1,2}=Me\pm2Gg,\qquad w=\tfrac12\sum_i\sigma_i\varepsilon_i=Me^2+2Gg^2 .$$

Rough Ni moduli $C_{11},C_{12},C_{44}=250,150,120$ GPa give $M=384$ GPa and $G=81.8$ GPa. For the first cell $e=0.342\%$ and $g=1.930\%$, so $\sigma=1.32\pm3.16$ GPa, or $+4.5$ and $-1.8$ GPa. The energy density is $4.5+61.0=65.5$ MJ/m³, mostly from unequal strain. That is 0.11 eV per common cell and nanometre of film.

**Comparison with a real film.** The lattice constant and moduli are rough values for Ni; the substrate is a model. The tensile stress is about 4.5 times a rough film strength of 1 GPa, and the von Mises equivalent of the two stresses is 5.6 GPa, so full coherence is the assumption a real film is likely to break. If plastic flow limited the stress, the tensile part would be of the order of 1 GPa instead of 4.5 GPa; the exact value depends on how tension and compression combine in the yield condition. The stored energy reaches a rough interface energy of 0.5 J/m² at about 8 nm, an energy scale and not a critical thickness; dislocation glide can start to relax the film well below it. With expansion coefficients of $13\times10^{-6}$ (film, rough) and $8\times10^{-6}$ K⁻¹ (model substrate), cooling from 700 to 300 K changes the film strain by +0.20%, or 0.77 GPa if elastic. The coherent strains and stresses above, with the lattices taken at 300 K, already include this change, so it must not be added to them. A search at 700 K still gives $(3,5)$. Finite and linear strain measures differ by up to 1.1% of the strain, but the stress is more sensitive: the same moduli applied to the Green strain give true (Cauchy) stresses of $+4.75$ and $-1.72$ GPa, a shift of 6 to 7%. Third-order elastic constants enter at the same order and are left out, so the second digit of the stresses is uncertain.

## Cost, stability and failure modes

The number of superlattices up to index $N$ is
$$\sum_{n\le N}\sigma(n)=\sum_k\sum_{m\le N/k}m\simeq\frac{N^2}{2}\sum_k\frac1{k^2}=\frac{\pi^2}{12}N^2 .$$
At fixed tolerances and area ratio, the window holds on average a number of $n_f$ proportional to $n_s$. Each index pair has $\sigma(n_s)\sigma(n_f)$ cell pairs, of average order $n_s^2$. Summing $n_s^3$ gives order $N^4$ pairs before congruent cells are merged, each multiplied by the neighbour count $40+2(2K+1)$. Film neighbours should be stored by $n_f$ and reused.

Swap only when $b$ is strictly shorter: a rule that also swapped equal lengths could run forever. When $|a|=|b|$, rounding may still decide whether a swap is made; stopping once $|b|^2\ge(1-10^{-12})|a|^2$ avoids such needless swaps. Ties at the reduction walls give congruent cells and are harmless, but a match exactly on a tolerance edge may be decided by rounding.

A result of "none" refers to the chosen $N$. Merging congruent cells is safe for finding $n_s$, but for a film with anisotropic in-plane elasticity all orientations must be restored before ranking by energy. The search knows nothing of atomic positions or bonding: it supplies candidate cells, and a small cell need not have a low interface energy.

## Table of computed values

```
superlattices of index 6 (count): 12
continuity scan: shear step 5.0e-04, largest change 5.6e-04 (length or rad)
random lattices: 96 matches, 0 lost if only reduced bases are compared
missed-match case, tolerances 2 % and 1.5 deg, substrate lengths 1 and 1.5:
  substrate angle 70.529 deg, film angle 69.529 deg
  film/substrate second length: given 0.9810, after reduction 0.9743
  smallest n_s: full search 1 ; reduced bases only 2
Ni cubic constant 0.352 nm, (111) mesh side 0.2489 nm, area 0.05365 nm2
substrate mesh side 0.300 nm, area 0.09000 nm2, area ratio 1.6775
tolerance 2.0 %, 1.5 deg: n_s 3, n_f 5, area 0.270 nm2, strains -1.588 +2.273 %
tolerance 1.0 %, 1.0 deg: n_s 17, n_f 29, area 1.530 nm2, strains -1.588 -0.078 %
tolerance 0.5 %, 0.5 deg: n_s 32, n_f 54, area 2.880 nm2, strains -0.461 -0.133 %
cell for the loosest tolerances:
  film matrix [[-1, -1], [2, -3]]  substrate matrix [[1, 1], [-1, 2]]
  film      0.4311 nm, 0.6585 nm, 70.893 deg
  substrate 0.4243 nm, 0.6708 nm, 71.565 deg
  length deviations +1.614 %, -1.832 %, angle deviation -0.672 deg
rough Ni moduli C11 250, C12 150, C44 120 GPa
  biaxial modulus M 384.47 GPa, in-plane shear modulus G 81.82 GPa
  mean strain e +0.3424 %, half difference g 1.9304 %
  principal stresses -1.843 GPa, +4.475 GPa
  stored energy 65.48 MJ/m3 = 0.1104 eV per cell and nm of film
neglected: temperatures 300 K (use), 700 K (growth)
  expansion: film 13e-6 /K (rough), substrate 8e-6 /K (model)
  thermal strain on cooling +0.200 %, stress +0.769 GPa
  smallest cell at growth temperature: n_s 3, n_f 5
  its principal strains -1.784 %, +2.069 %
  largest stress / rough film strength of 1.0 GPa: 4.48
  thickness storing a rough 0.5 J/m2: 7.64 nm
  finite against linear strain measure: 1.14 % of the strain
```
